\paragraph{At the series: what it solves.}
A planar cathode at $y=0$ faces a solution with bulk concentration $c_b$ of an ion that is deposited with $n$ electrons. A first pulse of constant current density $i_p$, counted positive when cathodic, starts at $t=0$ in uniform solution. The premises are a constant diffusion coefficient $D$, a concentration $c$ that depends on $y$ and $t$ alone, no migration, and no current spent on double-layer charging or side reactions. Hence $D\,\partial_y c=i_p/(nF)$ at $y=0$, with $F$ the Faraday constant. The transition time is the time at which $c$ reaches zero there.

The Nernst model adds the assumption examined here: the liquid is at rest for $0<y<\delta$, and $c=c_b$ at $y=\delta$. Define
\begin{equation}
i_L=\frac{nFDc_b}{\delta},\quad r=\frac{i_L}{i_p},\quad x=\frac{y}{\delta},\quad T=\frac{Dt}{\delta^2},\quad \theta=r\Bigl(1-\frac{c}{c_b}\Bigr).
\end{equation}
Then $\partial_T\theta=\partial_x^2\theta$, with $\partial_x\theta=-1$ at $x=0$, $\theta=0$ at $x=1$, and $\theta=0$ at $T=0$. The transition occurs when $\theta(0,T)=r$. The steady profile $1-x$ has the coefficients $8/(m\pi)^2$ in the modes $\cos(m\pi x/2)$ with odd $m$, so for $r<1$ the Nernst transition time $\tau_N$ obeys
\begin{equation}\label{eq:nernst}
\frac{i_L}{i_p}=1-\frac{8}{\pi^2}\sum_{m\ \mathrm{odd}}\frac{1}{m^2}\exp\Bigl(-\frac{m^2\pi^2D\tau_N}{4\delta^2}\Bigr).
\end{equation}

\paragraph{At Sand's limit: how the series reaches it.}
Denote the Laplace transform in $T$ by a hat, its variable by $s$, and put $q=\sqrt{s}$. The same problem gives $\hat\theta(0)=q^{-3}\tanh q=q^{-3}(1-2e^{-2q}+\dots)$. The first term inverts to $2\sqrt{T/\pi}$, and equating this to $r$ gives Sand's time,
\begin{equation}\label{eq:sand}
T_S=\frac{\pi r^2}{4},\qquad \tau_S=\frac{\pi D(nFc_b)^2}{4i_p^2}.
\end{equation}
The second term inverts to $-4\sqrt{T}\,\mathrm{ierfc}(T^{-1/2})$, where $\mathrm{ierfc}\,u=e^{-u^2}/\sqrt{\pi}-u\,\mathrm{erfc}\,u$. For small $T$ it multiplies the first term by $1-Te^{-1/T}$, so that
\begin{equation}\label{eq:wall}
\frac{\tau_N}{\tau_S}-1\simeq 2T_S\,e^{-1/T_S}\qquad(r\to0).
\end{equation}
In a layer at rest the departure from Sand's time therefore vanishes faster than any power of $i_L/i_p$.

\paragraph{At the layer thickness: where the assumption enters.}
The assumption was used twice: the transport equation has no flow term, and the bulk value is imposed at a finite distance. To drop it, take a disk rotating at angular velocity $\omega$ in laminar flow, in a liquid of kinematic viscosity $\nu$. As the new premise, let the normal velocity at every $y$ be the leading wall term of von K\'arm\'an's solution, $v_y=-ay^2$, where $a=\kappa\,\omega^{3/2}\nu^{-1/2}$ and $\kappa$ is the numerical wall coefficient of that flow. With the other premises kept,
\begin{equation}
\partial_t c=D\,\partial_y^2c+ay^2\,\partial_y c,\qquad c\to c_b\quad(y\to\infty).
\end{equation}
The steady gradient is proportional to $\exp(-ay^3/3D)$. The two models have the same limiting current if
\begin{equation}\label{eq:delta}
\delta=\int_0^\infty e^{-ay^3/3D}\,dy=\Gamma(4/3)\Bigl(\frac{3D}{a}\Bigr)^{1/3}.
\end{equation}
With this Levich thickness as the unit of length,
\begin{equation}\label{eq:flow}
\partial_T\theta=\partial_x^2\theta+\beta x^2\,\partial_x\theta,\qquad \beta=\frac{a\delta^3}{D}=3\,\Gamma(4/3)^3=2.136.
\end{equation}
The choice of $\delta$ fixes the final value $\theta(0,\infty)=1$ and leaves no parameter with which to match the transient.

\paragraph{At the flow term: what is small.}
At short times the depleted zone extends to $x\sim\sqrt{T}$, where the flow term is of order $\beta T^{3/2}$ relative to the diffusion term. An expansion in powers of $\beta$ is thus an expansion for short times, that is, for strong pulses.

Let a prime denote $\partial_x$ and put $w=-\hat\theta'/\hat\theta$. The transform of \eqref{eq:flow} and the flux condition $\hat\theta'(0)=-1/s$ become
\begin{equation}
w^2-w'-\beta x^2w=q^2,\qquad \hat\theta(0)=\frac{1}{q^2w(0)}.
\end{equation}
For the solution that decays into the liquid, write $w=q+\beta w_1+\beta^2w_2+\dots$. Successive orders give
\begin{equation}
2qw_1-w_1'=qx^2,\qquad 2qw_2-w_2'=x^2w_1-w_1^2.
\end{equation}
The homogeneous solution $e^{2qx}$ is excluded by the condition at infinity, which leaves the polynomials
\begin{equation}
w_1=\frac{x^2}{2}+\frac{x}{2q}+\frac{1}{4q^2},\qquad
w_2=\frac{x^4}{8q}+\frac{x^3}{4q^2}+\frac{x^2}{4q^3}+\frac{x}{8q^4}+\frac{1}{32q^5}.
\end{equation}
Hence $\hat\theta(0)=q^{-3}-\beta/(4q^6)+\beta^2/(32q^9)+\dots$ for large $q$. Each power $s^{-p}$ inverts to $T^{p-1}/\Gamma(p)$, so the short-time expansion is
\begin{equation}\label{eq:surface}
\theta(0,T)=2\sqrt{\frac{T}{\pi}}-\frac{\beta T^2}{8}+\frac{\beta^2T^{7/2}}{210\sqrt{\pi}}+\dots
\end{equation}
The first correction is negative: the flow carries richer solution towards the cathode and slows the depletion.

\paragraph{At the transition time: the first correction.}
Let $\tau$ be the transition time with flow, and put $z=\sqrt{\tau/\tau_S}$. Setting \eqref{eq:surface} equal to $r=2\sqrt{T_S/\pi}$ gives
\begin{equation}
z-\frac{\eta}{2}z^4+\frac{16\eta^2}{105\pi}z^7+\dots=1,\qquad \eta=\frac{\sqrt{\pi}}{8}\beta T_S^{3/2}.
\end{equation}
Its solution is $z=1+\eta/2+[1-16/(105\pi)]\eta^2+\dots$, and squaring yields
\begin{equation}\label{eq:result}
\frac{\tau}{\tau_S}=1+\eta+\Bigl(\frac94-\frac{32}{105\pi}\Bigr)\eta^2+O(\eta^3),
\end{equation}
where
\begin{equation}\label{eq:eta}
\eta=\frac{\sqrt{\pi}}{8}\,a\sqrt{D\tau_S^3}=\frac{\beta\pi^2}{64}\Bigl(\frac{i_L}{i_p}\Bigr)^3=0.329\,\Bigl(\frac{i_L}{i_p}\Bigr)^3.
\end{equation}
Sand's time remains the limit for $i_p\gg i_L$, but it is approached as the cube of $i_L/i_p$, in place of the exponential law \eqref{eq:wall}. The flow acts inside the depleted zone from the start, whereas the boundary of the Nernst layer acts through the tail of the diffusion profile that reaches it. At fixed $i_p$ the correction $\eta$ grows as $\omega^{3/2}$.

\paragraph{At the truncation: a solution without the expansion.}
The modes of \eqref{eq:flow} have the form $e^{-\beta x^3/6}\psi_k(x)\,e^{-\lambda_kT}$, with
\begin{equation}
-\psi_k''+\Bigl(\beta x+\frac{\beta^2x^4}{4}\Bigr)\psi_k=\lambda_k\psi_k,\qquad \psi_k'(0)=0,\qquad \int_0^\infty\psi_k^2\,dx=1.
\end{equation}
They are orthogonal with the weight $e^{\beta x^3/3}$. One integration by parts shows that the steady profile has the coefficients $\psi_k(0)/\lambda_k$ in these modes. The counterpart of \eqref{eq:nernst} is therefore
\begin{equation}\label{eq:modes}
\frac{i_L}{i_p}=1-\sum_{k\ge0}\frac{\psi_k(0)^2}{\lambda_k}\exp\Bigl(-\frac{\lambda_kD\tau}{\delta^2}\Bigr).
\end{equation}
It is evaluated here with the ten lowest modes, found by diagonalisation in a basis of forty cosines that vanish at $x=5/2$. The lowest eigenvalue is $\lambda_0=2.06$, against $\pi^2/4=2.47$ for the layer at rest. As $i_p$ falls towards $i_L$, the lowest mode dominates each series and both times diverge logarithmically, so $\tau/\tau_N$ tends to $\pi^2/(4\lambda_0)=1.20$.

\paragraph{At the numbers: copper sulfate on a rotating disk.}
Take $c_b=0.5$~mol/L, $n=2$, $\omega=100\ \mathrm{s^{-1}}$ and the given coefficient $\kappa=0.51$. The bath is a model that obeys the premises above, with the assumed values $D=500\ \mu\mathrm{m^2/s}$ and $\nu=1\ \mathrm{mm^2/s}$, and the times below are the model's. Equation \eqref{eq:delta} gives $\delta=12.8\ \mu\mathrm{m}$, so that $i_L=377\ \mathrm{mA/cm^2}$ and $\delta^2/D=327$~ms. The last four columns give the excess of the transition time over $\tau_S$, in percent.

\begin{center}
\begin{tabular}{cccccc}
\hline
$i_p/i_L$ & $\tau_S$ (ms) & layer at rest & first order & second order & flow, modes\\
 & \eqref{eq:sand} & \eqref{eq:nernst} & \eqref{eq:eta} & \eqref{eq:result} & \eqref{eq:modes}\\
\hline
1.25 & 165 & 12.83 & 16.87 & 22.99 & 26.96\\
1.5 & 114 & 3.18 & 9.76 & 11.81 & 12.41\\
2 & 64.3 & 0.19 & 4.12 & 4.48 & 4.52\\
3 & 28.6 & 0 & 1.22 & 1.25 & 1.25\\
\hline
\end{tabular}
\end{center}

Since $\beta$ is a pure number, these percentages depend on $i_p/i_L$ alone and are independent of the assumed $D$ and $\nu$. In every row the layer at rest gives too short a time, and the first-order value $\tau_S(1+\eta)$ lies closer to the solution with flow than $\tau_N$ does.

For $i_p=754\ \mathrm{mA/cm^2}$, the third row, Sand's time is 64.3~ms and the Nernst series gives 64.4~ms. The first flow correction gives 66.9~ms and the mode sum 67.2~ms. At this current the first flow correction is more than ten times the correction that the finite layer makes to Sand's time. The time with flow exceeds $\tau_N$ by 4.3\,\% in this row and by 13\,\% in the first. By \eqref{eq:eta}, the first correction stays below 1\,\% for $i_p>3.21\,i_L$, which in this bath is 1.21~$\mathrm{A/cm^2}$.